Salpeter form factor for Thomson scattering

This page derives how much light the free electrons of a plasma scatter, and how that light divides into a broad electron feature and a narrow ion feature. The final section evaluates the result for a model tin laser-produced plasma.

1. Premises and conventions

(a) The plasma is uniform, unmagnetised and neutral. It holds free electrons at density n and one ion species of charge Ze at density n/Z.

(b) Electrons and ions have Maxwellian velocity distributions with temperatures T_e and T_i and no drift. All particles are non-relativistic.

(c) Coupling is weak: the interaction energy of neighbouring particles is small against their thermal energy. The bare particles then move independently on straight lines, and their mutual influence enters through the linearised Vlasov and Poisson equations.

(d) The probe is a plane wave of vacuum wavelength λ0 and angular frequency ω0, far above the plasma frequency, so the refractive index is set to 1. The probe does not disturb the plasma, and light is scattered once, by free electrons.

(e) The ion thermal speed is small against the electron thermal speed.

The letter k is a wavenumber and k_B is the Boltzmann constant. For species s with mass m_s, the thermal speed is v_s = √(2k_B T_s/m_s). Perturbations vary as exp(ikx − iωt), with x along the scattering vector. The symbol F_s(v) is the distribution of the velocity component along x, normalised to 1:

F_s(v) = exp(−v²/v_s²)/(√π v_s).

The electron Debye length and the scattering parameter are

λ_D = √(ε0 k_B T_e/(n e²)),   α = 1/(kλ_D).

2. What the detector sees

Let the incident and scattered wavevectors be k_in and k_sc, with angle θ between them. An electron at r_j is driven with phase k_in·r_j, and its radiation reaches a distant detector with the further phase −k_sc·r_j. With k = k_sc − k_in, the scattered field is therefore proportional to

exp(−iω0 t) n_e(k,t),   n_e(k,t) = Σ_j exp(−ik·r_j(t)).

To lowest order in v/c all electrons carry the same amplitude. The scattered power at frequency ω0 + ω is then proportional to the spectrum of n_e, which per electron is

S(k,ω) = (1/N_e) ∫ dτ exp(iωτ) ⟨n_e(k,t+τ) n_e*(k,t)⟩.

Its integral over frequency is the total form factor:

S(k) = ∫ S(k,ω) dω/2π = ⟨|n_e(k)|²⟩/N_e.

The frequency shift is small against ω0, so both wavevectors have length 2π/λ0. Hence

k² = (2π/λ0)² (2 − 2cos θ) = (2π/λ0)² · 4 sin²(θ/2),

k = (4π/λ0) sin(θ/2).

3. Spectrum of the bare particles

A particle with x = x_0 + vt contributes exp(−ikvτ) to its own correlation function. The time integral turns this into 2πδ(ω − kv). Independent particles have no cross terms on average for k ≠ 0. Averaging over F_s gives the bare spectrum per particle:

S_s⁰(k,ω) = (2π/k) F_s(ω/k).

4. Response of each species to a potential

Let φ be the potential amplitude, q_s the charge and n_s the mean density. The linearised Vlasov equation for the perturbation f_s of the distribution is

−i(ω − kv) f_s − (ik q_s φ/m_s) n_s F_s′(v) = 0.

Its solution is

f_s = −(k q_s φ/m_s) n_s F_s′(v)/(ω − kv).

Integrating over v, with u = ω/k, gives the induced density

δn_s = (n_s q_s φ/m_s) ∫ F_s′(v)/(v − u) dv.

Causality requires u to carry a vanishing positive imaginary part. Define the susceptibility χ_s by q_s δn_s = −ε0 k² χ_s φ. For a Maxwellian, F_s′ = −(m_s v/k_B T_s) F_s, so

χ_s = g_s W(x_s),   g_s = n_s q_s²/(ε0 k_B T_s k²),   x_s = u/v_s,

W(x) = (1/√π) ∫ t exp(−t²)/(t − x) dt = 1 + (x/√π) ∫ exp(−t²)/(t − x) dt.

For real x the half-residue at t = x gives the imaginary part. Call the principal-value part P(x) = (1/√π) P∫ exp(−t²)/(t − x) dt. Shifting t by x and differentiating shows that P′ = −2 − 2xP, with P(0) = 0 by symmetry. This is the equation obeyed by −2D(x), where D(x) = exp(−x²) ∫₀ˣ exp(t²) dt. Therefore

W(x) = 1 − 2x D(x) + i√π x exp(−x²).

Two limits are needed later: W(0) = 1, and W(x) → −1/(2x²) for large |x|.

The strengths g_s follow from the densities. For electrons, g_e = α². For ions, the density n/Z and the charge Ze give

g_i = b = Zα² T_e/T_i.

5. Dressing the fluctuations

Write n_e⁰ and n_i⁰ for the bare fluctuations, and let p = ε0 k² φ/e. The definition of χ_s gives the full densities:

n_e = n_e⁰ + χ_e p,
Z n_i = Z n_i⁰ − χ_i p.

Poisson's equation is p = Z n_i − n_e. Substituting the two densities gives

p = (Z n_i⁰ − n_e⁰)/ε,   ε = 1 + χ_e + χ_i.

Putting p back into the electron density yields

n_e = [(1 + χ_i)/ε] n_e⁰ + [Zχ_e/ε] n_i⁰.

The first term is a bare electron with its screening cloud. The second is the cloud of electrons that follows a bare ion.

This stationary relation requires that initial transients die out, so ε must have no zero for Im u ≥ 0. Suppose first that ε = 0 at u = a + ic with c > 0. Then

Im ε = c Σ_s g_s ∫ v F_s/|v − u|² dv = 0.

With this sum equal to zero, the term containing a drops out of the real part:

Re ε = 1 + Σ_s g_s ∫ v(v − a) F_s/|v − u|² dv = 1 + Σ_s g_s ∫ v² F_s/|v − u|² dv > 0.

This contradicts ε = 0. On the real axis, Im ε vanishes at finite u only for u = 0, where ε = 1 + α² + b > 0; for |u| → ∞, ε → 1. So there is no zero. The same argument with one species shows that 1 + gW has no zero there for any g > 0.

The bare electrons and ions are independent, so their spectra add without a cross term. With Z² from the amplitude and N_i/N_e = 1/Z from the normalisation,

S(k,ω) = (2π/k) |(1 + χ_i)/ε|² F_e(ω/k) + Z (2π/k) |χ_e/ε|² F_i(ω/k).

6. Separating the two features

Premise (e) makes δ = v_i/v_e small. We take the limit δ → 0 at fixed α, Z and T_e/T_i.

Electron term. At fixed x_e ≠ 0, the ion argument x_i = x_e/δ grows without bound, so χ_i → 0 and the screening factor tends to 1/|1 + χ_e|². The exception is the region where x_i stays finite, whose width in x_e shrinks with δ. There the factor tends to |(1 + bW(x_i))/(1 + α² + bW(x_i))|², whose denominator has no real zero. The factor thus stays bounded, and with the integrable weight F_e the shrinking region contributes nothing to the integral in the limit.

Ion term. At fixed x_i, the electron argument x_e = δx_i tends to 0, so χ_e → α². The weight F_i confines the integral to finite x_i.

Define the Salpeter shape function

Γ(x; g) = exp(−x²)/|1 + gW(x)|².

The two features become

S_e(k,ω) = (2√π/(k v_e)) Γ(x_e; α²),

S_i(k,ω) = Z [α²/(1 + α²)]² (2√π/(k v_i)) Γ(x_i; γ²),   γ² = b/(1 + α²).

The second line follows by taking 1 + α² out of the denominator 1 + α² + bW(x_i).

7. Integrating the shape function

Both features need the same integral:

I(g) = (1/√π) ∫ Γ(x; g) dx, over all real x.

Since Im W = √π x exp(−x²), the shape function can be written as an imaginary part:

Γ(x; g) = −[1/(√π g x)] Im{1/(1 + gW(x))}.

Let h(x) = 1/(1 + gW(x)) − 1. Subtracting the real number 1 leaves the imaginary part unchanged, so

I(g) = −(1/(πg)) ∫ Im h(x)/x dx.

The function h is analytic in the upper half-plane, because 1 + gW has no zero there, and it falls off as 1/x². Close the contour of h(z)/z in the upper half-plane and pass above the pole at z = 0. The small clockwise semicircle contributes −iπh(0), and the large arc contributes nothing, so

P∫ h(x)/x dx = iπ h(0).

Because W(0) = 1, h(0) = 1/(1 + g) − 1 = −g/(1 + g), which is real. The imaginary part of the contour relation is ∫ Im h/x dx = −πg/(1 + g). Hence

I(g) = 1/(1 + g).

8. Result

Integrating the features over dω/2π, with dω = k v_s dx_s, gives

S_e(k) = I(α²) = 1/(1 + α²),

S_i(k) = Z [α²/(1 + α²)]² I(γ²) = Zα⁴/[(1 + α²)(1 + α² + Zα² T_e/T_i)].

The last step uses (1 + α²)(1 + γ²) = 1 + α² + b.

Equilibrium check. For T_e = T_i = T the sum can be found without any dynamics. In the Gaussian approximation, the Boltzmann weight of the mode pair ±k is exp(−Q/N_e), where

Q = |n_e|² + Z|n_i|² + α²|Z n_i − n_e|².

The first two terms describe independent particles with N_i = N_e/Z. The third is the electrostatic energy divided by k_B T, multiplied by N_e. In the variables (n_e, n_i), the matrix of Q has the rows (1 + α², −Zα²) and (−Zα², Z + Z²α²). The first diagonal element of its inverse is ⟨|n_e|²⟩/N_e:

S(k) = (1 + Zα²)/(1 + α² + Zα²).

Adding S_e(k) and S_i(k) at equal temperatures gives the same expression.

9. Limit of small α

Let α → 0 at fixed Z, T_e/T_i and δ. Both susceptibilities vanish, and the ion term falls as α⁴. What remains is the bare electron spectrum:

S(k,ω) → (2√π/(k v_e)) exp[−(ω/(k v_e))²].

It drops to 1/e of its maximum at |ω| = k v_e. To first order in ω/ω0, a frequency shift ω changes the wavelength by Δλ = −λ0² ω/(2πc). The 1/e half-width in wavelength is therefore

Δλ_1/e = λ0² k v_e/(2πc) = 2λ0 sin(θ/2) √(2k_B T_e/(m_e c²)).

A small ion integral alone does not make the line centre Gaussian. Setting W = 1 in the two features gives their height ratio at ω = 0:

S_i(k,0)/S_e(k,0) = Zα⁴ (v_e/v_i) (1 + α²)²/(1 + α² + b)².

For small α and b this tends to Zα⁴ v_e/v_i. The condition for a Gaussian centre is thus Zα⁴ v_e/v_i ≪ 1, in addition to α ≪ 1 and b ≪ 1.

10. Illustration: a model tin laser-produced plasma

The electron density is n = 10²⁴ m⁻³. The probe wavelength is λ0 = 532 nm and the scattering angle is θ = 90°. The model plasma has an assumed electron temperature k_B T_e = 30 eV, an assumed ion temperature k_B T_i = 20 eV and an assumed ion charge number Z = 8. The ion mass is 118.71 amu.

Premises. The squared ratio of plasma frequency to probe frequency is 2.5 × 10⁻⁴, and v_i/v_e is 0.0018; both are far below 1. For coupling, compare the Coulomb energy at the mean-sphere radius (3/(4πn_s))^(1/3) with k_B T_s. The ratio is 0.0077 for electrons and 0.37 for ions. The ion value is below 1 but not small against it, so premise (c) is only marginally met for the ions, and the ion result below is the output of the linear model.

Scattering parameter:

k = 1.67 × 10⁷ m⁻¹
λ_D = 40.7 nm
α = 1/(kλ_D) = 1.47

Integrated features:

S_e(k) = 0.316
S_i(k) = 0.406
S_e(k) + S_i(k) = 0.723

The ion feature carries more scattered light than the electron feature. Integrating the ion term of section 5 numerically at the stated mass ratio, without the limit δ → 0, gives 0.388, within a tenth of the separated result.

Since α exceeds 1, the Gaussian of section 9 does not describe this spectrum. Its half-width formula still sets the wavelength scale, Δλ_1/e = 8.15 nm. The shape function Γ(x; α²) has its maxima at x = ±1.54, away from the line centre. The electron feature therefore peaks at wavelength shifts of ±12.6 nm, to first order in ω/ω0.